# Deriving the Nanoquanta kernel by matching TDDFT and Bethe-Salpeter equations: verification in Python

```python
# Nanoquanta kernel: first order in W of the TDDFT kernel that reproduces the BSE.
# Transitions t=(n->m), sign s=+1 (resonant) or -1, quasiparticle energy E>0,
# Phi[G,t] = density component of psi_n* psi_m, g = 1/(s w - E), chi0 = 2 Phi g Phi^T,
# K[t,t'] = -int psi_m* psi_m'(r) W(r,r') psi_n psi_n'*(r'), P = 2 Phi (1/g - K)^-1 Phi^T.
# Exact kernel f = chi0^-1 - P^-1.  Claim: f = f1 + f2 + O(W^3) with
#   f1 = chi0^-1 T chi0^-1, T = 2 Phi g K g Phi^T,
#   f2 = chi0^-1 2 Phi g K g (1-Pi) K g Phi^T chi0^-1, Pi = 2 Phi^T chi0^-1 Phi g.
# Reference: site-basis equation of motion of the density matrix (chain), BSE
# diagonalization (1D crystal).  All Phi, K are real.  Energies eV, lengths angstrom.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.linalg import eigh, null_space, inv, norm
from scipy.optimize import brentq

def chi0(w, Phi, s, E):
    return 2 * (Phi / (s * w - E)) @ Phi.T
def tmat(w, Phi, s, E, K):
    A = Phi / (s * w - E)
    return 2 * A @ K @ A.T
def f_nq(w, Phi, s, E, K):
    c = inv(chi0(w, Phi, s, E))
    return c @ tmat(w, Phi, s, E, K) @ c
def p_nq(w, Phi, s, E, K):
    return inv(inv(chi0(w, Phi, s, E)) - f_nq(w, Phi, s, E, K))
def p_bse(w, Phi, s, E, K):
    return 2 * Phi @ np.linalg.solve(np.diag(s * w - E) - K, Phi.T)
def rel(x, y):
    return norm(x - y) / norm(y)

# ---------------- five-site chain ----------------
N, hop, sciss = 5, 1.5, 2.0
onsite = np.array([0.0, 0.6, -0.4, 0.9, -0.2])
h = np.diag(onsite) - hop * (np.eye(N, k=1) + np.eye(N, k=-1))
dist = np.abs(np.subtract.outer(np.arange(N), np.arange(N)))
v, W = 3.0 / (1 + dist), 1.5 / (1 + dist)
eps, psi = eigh(h)
B = null_space(np.ones((1, N)))          # number-conserving density basis
def chain(nocc, shift):
    res = [(i, a) for i in range(nocc) for a in range(nocc, N)]
    n = np.array([p[0] for p in res] + [p[1] for p in res])
    m = np.array([p[1] for p in res] + [p[0] for p in res])
    s = np.repeat([1.0, -1.0], len(res))
    pn, pm = psi[:, n], psi[:, m]
    K = -np.einsum('it,iu,ij,jt,ju->tu', pm, pm, W, pn, pn)
    return B.T @ (pn * pm), s, np.abs(eps[m] - eps[n]) + shift, K
gam = psi[:, :2] @ psi[:, :2].T
hqp = h + sciss * (np.eye(N) - gam)
def liouvillian(lv, lw):
    L = np.zeros((N * N, N * N))
    for i in range(N * N):
        d = np.zeros((N, N)); d.flat[i] = 1.0
        sig = 2 * lv * np.diag(v @ np.diag(d)) - lw * W * d
        L[:, i] = (hqp @ d - d @ hqp + sig @ gam - gam @ sig).ravel()
    return L
def chi_eom(w, lv, lw):
    src = np.array([(np.diag(e) @ gam - gam @ np.diag(e)).ravel() for e in np.eye(N)]).T
    sol = np.linalg.solve(w * np.eye(N * N) - liouvillian(lv, lw), src)
    return B.T @ (2 * sol[np.arange(N) * (N + 1), :]) @ B

Phi, s, E, K = chain(2, sciss)
vB, w = B.T @ v @ B, 2.0 + 0.5j
print("chain: hopping %.1f eV, scissor %.1f eV, onsite" % (hop, sciss), onsite, "eV")
print("chain: v = %.1f/(1+d) eV, W = %.1f/(1+d) eV, N_t = %d, N_G = %d, w = %s eV"
      % (v[0, 0], W[0, 0], len(E), Phi.shape[0], w))
chi_full = chi_eom(w, 1, 1)
r = rel(p_bse(w, Phi, s, E, K + 2 * Phi.T @ vB @ Phi), chi_full)
assert r < 1e-10
print("transition-space BSE vs equation of motion, rel. error: %.1e" % r)
f_exact = lambda x, lam: inv(chi_eom(x, 0, 0)) - inv(chi_eom(x, 0, lam))
chi_ks = chi0(w, Phi, s, E - sciss)
fxc = inv(chi_ks) - inv(chi0(w, Phi, s, E)) + f_exact(w, 1)
r = rel(np.linalg.solve(np.eye(N - 1) - chi_ks @ (vB + fxc), chi_ks), chi_full)
assert r < 1e-10
print("TDDFT Dyson with v-free kernel vs full response, rel. error: %.1e" % r)
f1 = f_nq(w, Phi, s, E, K)
r = rel((f_exact(w, 1e-4) - f_exact(w, -1e-4)) / 2e-4, f1)
assert r < 1e-6
print("f1 vs finite-difference df/dlambda, rel. error: %.1e" % r)
g = 1 / (s * w - E); c = inv(chi0(w, Phi, s, E))
Pi = 2 * Phi.T @ c @ (Phi * g)
assert rel(Pi @ Pi, Pi) < 1e-10 and abs(np.trace(Pi) - (N - 1)) < 1e-10
f2 = c @ (2 * (Phi * g) @ K @ (g[:, None] * (np.eye(len(E)) - Pi)) @ K @ (Phi * g).T) @ c
r = rel((f_exact(w, 1e-3) + f_exact(w, -1e-3)) / 2e-6, f2)
assert r < 1e-4
print("f2 vs finite difference, rel. error: %.1e; |f2|/|f1| = %.4f" % (r, norm(f2) / norm(f1)))
err = [norm(p_nq(w, Phi, s, E, lam * K) - chi_eom(w, 0, lam)) for lam in (0.01, 0.02)]
slope = np.log(err[1] / err[0]) / np.log(2)
assert abs(slope - 2) < 0.05
print("power of lambda in |P_NQ - P_BSE|: %.3f" % slope)
def strong_residual(F, M):
    return rel(F.T @ (np.linalg.pinv(F.T) @ M @ np.linalg.pinv(F)) @ F, M)
nr = len(E) // 2
r_full, r_tda = strong_residual(Phi, K), strong_residual(Phi[:, :nr], K[:nr, :nr])
assert r_full > 0.1 and r_tda > 0.05
print("best element-wise match, rel. residual: full %.3f, TDA %.3f" % (r_full, r_tda))
t0 = np.argmin(E[:nr])
def level(lam):
    ev = np.linalg.eigvals(liouvillian(0, lam))
    return ev[np.argmin(abs(ev - E[t0]))].real
shift = (level(1e-4) - level(-1e-4)) / 2e-4
onshell = 2 * Phi[:, t0] @ f_nq(E[t0] + 1e-6, Phi, s, E, K) @ Phi[:, t0]
assert abs(onshell - shift) < 1e-4 and abs(K[t0, t0] - shift) < 1e-6
print("lowest E_t %.4f eV: dOmega/dlambda %.5f eV, on-shell 2<f1> %.5f eV" % (E[t0], shift, onshell))
Es = np.sort(E[:nr])
fr = f_nq(0.5 * (Es[0] + Es[1]), Phi, s, E, K)
top = np.linalg.eigvalsh(0.5 * (fr + fr.T))[-1]
assert top < 0
print("largest eigenvalue of f1 at w = %.4f eV: %.4f eV" % (0.5 * (Es[0] + Es[1]), top))
npos = lambda x: int(np.sum(np.linalg.eigvalsh(chi0(x, Phi, s, E)) > 0))
lo, hi = next((a + 1e-7, b - 1e-7) for a, b in zip(Es[:-1], Es[1:])
              if npos(b - 1e-7) < npos(a + 1e-7))
c_lo = npos(lo)
for _ in range(60):
    mid = 0.5 * (lo + hi)
    lo, hi = (mid, hi) if npos(mid) == c_lo else (lo, mid)
pw1 = np.log10(norm(f_nq(lo + 1e-5, Phi, s, E, K)) / norm(f_nq(lo + 1e-6, Phi, s, E, K)))
pwx = np.log10(norm(f_exact(lo + 1e-5, 1)) / norm(f_exact(lo + 1e-6, 1)))
assert abs(pw1 + 2) < 0.05 and abs(pwx + 1) < 0.05
print("zero of chi0 at %.5f eV: pole power f1 %.3f, exact f %.3f" % (lo, pw1, pwx))
F1, s1, E1, K1 = chain(1, sciss)
tda = (F1[:, :4], s1[:4], E1[:4], K1[:4, :4])
Om, X = eigh(np.diag(tda[2]) + tda[3])
r_ex = rel(p_nq(w, *tda), 2 * ((tda[0] @ X) / (w - Om)) @ (tda[0] @ X).T)
r_st = rel(f_nq(1 + 0.3j, *tda), f_nq(3 + 0.3j, *tda))
r_cp = rel(f_nq(1 + 0.3j, F1, s1, E1, K1), f_nq(3 + 0.3j, F1, s1, E1, K1))
assert r_ex < 1e-9 and r_st < 1e-9 and r_cp > 1e-2
print("square Phi, TDA: P error %.1e, change of f1 from 1 to 3 eV %.1e" % (r_ex, r_st))
print("same chain with coupling: change of f1 from 1 to 3 eV %.3f" % r_cp)

# ---------------- one transition with coupling, symbolic ----------------
ww, EE, A, Bc, lam, ph = sp.symbols('w E A B lam phi', positive=True)
M = sp.Matrix([[ww - EE - lam * A, -lam * Bc], [-lam * Bc, -ww - EE - lam * A]])
Pl = 2 * ph**2 * sum(M.adjugate()) / M.det()
first = sp.diff(1 / Pl.subs(lam, 0) - 1 / Pl, lam).subs(lam, 0)
closed = (A * (ww**2 + EE**2) - Bc * (ww**2 - EE**2)) / (4 * ph**2 * EE**2)
assert sp.simplify(first - closed) == 0

# ---------------- one-dimensional model crystal ----------------
a, U, delta, W0, sig, nk, q0 = 4.0, 2.0, 1.0, 1.5, 3.0, 40, 1e-3
kin = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20
hartree = sc.physical_constants['Hartree energy in eV'][0]
G, gs = 2 * np.pi / a, np.arange(-6, 7)
npw = len(gs)
def bands(k):
    return eigh(np.diag(kin * (k + G * gs)**2) - U * (np.eye(npw, k=1) + np.eye(npw, k=-1)))
def crystal(q, nkp):
    Cn, Cm, kk, sg, En = [], [], [], [], []
    for k in G * ((np.arange(nkp) + 0.5) / nkp - 0.5):
        e0, c0 = bands(k); e1, c1 = bands(k + q)
        for n, m, sign in ((0, 1, 1.), (0, 2, 1.), (1, 0, -1.), (2, 0, -1.)):
            Cn.append(c0[:, n]); Cm.append(c1[:, m]); kk.append(k)
            sg.append(sign); En.append(sign * (e1[m] - e0[n]) + delta)
    Cn, Cm, kk = np.array(Cn).T, np.array(Cm).T, np.array(kk)
    Kc = np.zeros((len(kk), len(kk)))
    for j in range(-3, 4):
        S, Q = np.eye(npw, k=-j), np.subtract.outer(kk, kk) + j * G
        Wq = W0 * sig * np.sqrt(2 * np.pi) * np.exp(-0.5 * (Q * sig)**2)
        Kc -= Wq * (Cm.T @ S @ Cm) * (Cn.T @ S @ Cn) / (nkp * a)
    F = np.array([np.sum(Cm * (np.eye(npw, k=-j) @ Cn), axis=0) for j in (0, 1, -1, 2, -2)])
    F /= np.sqrt(nkp * a)
    scale = 1 / norm(F, axis=1)          # row scaling for conditioning only
    return F * scale[:, None], np.array(sg), np.array(En), Kc, scale, Cn, Cm, kk
def lowest_bse(sg, En, Kc):
    ev = np.linalg.eigvals(sg[:, None] * (np.diag(En) + Kc))
    assert np.max(abs(ev.imag)) < 1e-8
    return np.min(ev.real[ev.real > 0])

F, s, E, K, scale, Cn, Cm, kk = crystal(q0, nk)
L = nk * a
x = np.arange(16 * nk) * a / 16
dx = np.abs(np.subtract.outer(x, x)); dx = np.minimum(dx, L - dx)
Wx, pw = W0 * np.exp(-dx**2 / (2 * sig**2)), np.exp(1j * G * np.outer(x, gs))
pn = np.exp(1j * np.outer(x, kk)) * (pw @ Cn) / np.sqrt(L)
pm = np.exp(1j * np.outer(x, kk + q0)) * (pw @ Cm) / np.sqrt(L)
for t in (0, 47):
    row = -(a / 16)**2 * np.sum(pm[:, [t]].conj() * pm * (Wx @ (pn[:, [t]] * pn.conj())), axis=0)
    assert np.max(abs(row - K[t])) < 1e-9
eb = bands(G / 2)[0]
gap = eb[1] - eb[0] + delta
om_bse = lowest_bse(s, E, K)
om_60 = lowest_bse(*crystal(q0, 60)[1:4])
assert abs(om_60 - om_bse) < 1e-3
print("crystal: a %.1f A, U %.1f eV, scissor %.1f eV, W0 %.1f eV, sigma %.1f A" % (a, U, delta, W0, sig))
print("crystal: N_k %d, N_t %d, plane waves %d, q %.3f 1/A" % (nk, len(E), npw, q0))
print("hbar^2/2m = %.5f eV A^2, G = %.5f 1/A" % (kin, G))
print("direct gap: KS %.4f eV, quasiparticle %.4f eV" % (gap - delta, gap))
print("BSE exciton %.4f eV = %.5f Ha, binding %.4f eV" % (om_bse, om_bse / hartree, gap - om_bse))
print("change of BSE exciton for N_k = 60: %.1e eV" % (om_60 - om_bse))
def residue(fun, om, ng):
    d = 1e-5
    return 0.5 * d * (fun(om + d, F[:ng], s, E, K) - fun(om - d, F[:ng], s, E, K))[0, 0]
res_bse = residue(p_bse, om_bse, 1)
print("BSE residue of P00/q^2: %.5f A" % (res_bse / (scale[0] * q0)**2))
previous = np.inf
for ng in (1, 3, 5):
    def excess(om):
        T, c0 = tmat(om, F[:ng], s, E, K), chi0(om, F[:ng], s, E)
        return eigh(-0.5 * (T + T.T), -0.5 * (c0 + c0.T), eigvals_only=True)[-1] - 1
    grid = np.linspace(0, E.min() - 1e-6, 300)
    i = next(j for j, om in enumerate(grid) if excess(om) > 0)
    assert i > 0
    om = brentq(excess, grid[i - 1], grid[i], xtol=1e-13)
    dets = [np.linalg.det(inv(chi0(y, F[:ng], s, E)) - f_nq(y, F[:ng], s, E, K))
            for y in (om - 1e-5, om + 1e-5)]
    assert dets[0] * dets[1] < 0
    assert om_bse - 1e-9 <= om <= previous + 1e-9
    previous = om
    alpha = lambda y: -(q0 * scale[0])**2 * f_nq(y, F[:ng], s, E, K)[0, 0]
    fx = inv(chi0(0., F[:ng], s, E)) - inv(p_bse(0., F[:ng], s, E, K))
    assert alpha(0.) > 0 and alpha(om) > 0
    print("N_G %d: exciton %.4f eV = %.5f Ha, binding %.4f eV, residue/BSE %.4f"
          % (ng, om, om / hartree, gap - om, residue(p_nq, om, ng) / res_bse))
    print("N_G %d: alpha(0) %.4f, alpha(Omega) %.4f, full-BSE alpha(0) %.4f eV/A"
          % (ng, alpha(0.), alpha(om), -(q0 * scale[0])**2 * fx[0, 0]))
    print("N_G %d: static -P00/q^2 Nanoquanta %.6f A/eV"
          % (ng, -p_nq(0., F[:ng], s, E, K)[0, 0] / (scale[0] * q0)**2))
print("static -P00/q^2: chi0 %.6f A/eV, BSE %.6f A/eV"
      % (-chi0(0., F[:1], s, E)[0, 0] / (scale[0] * q0)**2,
         -p_bse(0., F[:1], s, E, K)[0, 0] / (scale[0] * q0)**2))
F2, s2, E2, K2, scale2 = crystal(2 * q0, nk)[:5]
fa = f_nq(2.0, F[:3], s, E, K) * np.outer(scale[:3], scale[:3])
fb = f_nq(2.0, F2[:3], s2, E2, K2) * np.outer(scale2[:3], scale2[:3])
power = np.log(abs(fb / fa)) / np.log(2)
assert abs(power[0, 0] + 2) < 0.02 and abs(power[0, 1] + 1) < 0.05 and abs(power[1, 1]) < 0.05
print("power of q at 2 eV, N_G 3: head %.3f, wing %.3f, body %.3f"
      % (power[0, 0], power[0, 1], power[1, 1]))
print("OK")
```

Running it gives:

```
chain: hopping 1.5 eV, scissor 2.0 eV, onsite [ 0.   0.6 -0.4  0.9 -0.2] eV
chain: v = 3.0/(1+d) eV, W = 1.5/(1+d) eV, N_t = 12, N_G = 4, w = (2+0.5j) eV
transition-space BSE vs equation of motion, rel. error: 1.7e-15
TDDFT Dyson with v-free kernel vs full response, rel. error: 1.9e-15
f1 vs finite-difference df/dlambda, rel. error: 4.0e-11
f2 vs finite difference, rel. error: 9.5e-08; |f2|/|f1| = 0.0235
power of lambda in |P_NQ - P_BSE|: 2.018
best element-wise match, rel. residual: full 0.585, TDA 0.364
lowest E_t 3.0444 eV: dOmega/dlambda -0.71526 eV, on-shell 2<f1> -0.71526 eV
largest eigenvalue of f1 at w = 3.6415 eV: -1.0445 eV
zero of chi0 at 5.52374 eV: pole power f1 -2.000, exact f -1.000
square Phi, TDA: P error 1.7e-15, change of f1 from 1 to 3 eV 3.6e-15
same chain with coupling: change of f1 from 1 to 3 eV 0.252
crystal: a 4.0 A, U 2.0 eV, scissor 1.0 eV, W0 1.5 eV, sigma 3.0 A
crystal: N_k 40, N_t 160, plane waves 13, q 0.001 1/A
hbar^2/2m = 3.80998 eV A^2, G = 1.57080 1/A
direct gap: KS 3.9554 eV, quasiparticle 4.9554 eV
BSE exciton 4.3575 eV = 0.16014 Ha, binding 0.5978 eV
change of BSE exciton for N_k = 60: -3.0e-10 eV
BSE residue of P00/q^2: 0.33388 A
N_G 1: exciton 4.4139 eV = 0.16221 Ha, binding 0.5414 eV, residue/BSE 0.9961
N_G 1: alpha(0) 1.5050, alpha(Omega) 2.1892, full-BSE alpha(0) 1.5161 eV/A
N_G 1: static -P00/q^2 Nanoquanta 0.171819 A/eV
N_G 3: exciton 4.4139 eV = 0.16221 Ha, binding 0.5415 eV, residue/BSE 0.9957
N_G 3: alpha(0) 2.2859, alpha(Omega) 3.3430, full-BSE alpha(0) 2.2987 eV/A
N_G 3: static -P00/q^2 Nanoquanta 0.171935 A/eV
N_G 5: exciton 4.4136 eV = 0.16220 Ha, binding 0.5418 eV, residue/BSE 0.9964
N_G 5: alpha(0) 2.5016, alpha(Omega) 3.7677, full-BSE alpha(0) 2.5127 eV/A
N_G 5: static -P00/q^2 Nanoquanta 0.172009 A/eV
static -P00/q^2: chi0 0.136517 A/eV, BSE 0.172146 A/eV
power of q at 2 eV, N_G 3: head -2.000, wing -1.000, body -0.000
OK
```
